SPIN-WAVE RADIATION THRESHOLD UNDER A CIRCULAR CONTACT

PROBLEM

Current enters an extended, perpendicular-magnetised, low-damping Heusler film through a circular contact. The data below were made for this exercise and rounded as measured data are. The ± values are independent standard deviations.

Contact radius: r = 50 ± 1 nm
Uniform resonance of the film without current: f₀ = 9.80 ± 0.01 GHz
Oscillation frequency at threshold: f₁ = 10.41 ± 0.01 GHz
Threshold current: I = 5.0 ± 0.1 mA
Amplitude decay rate of the uniform resonance: G = 0.060 ± 0.003 ns⁻¹

Infer the dispersion coefficient D in ω = ω₀ + Dk² and the torque efficiency s, where sI is the amplitude gain rate under the contact. Find the errors of both.

SOLUTION

1. Model

Premises: the precession is small and circular. ω₀, D > 0 and G are the same everywhere and do not depend on the current. The gain is uniform for ρ < r and zero outside. The complex amplitude ψ(ρ,t) then obeys

∂ψ/∂t = −i(ω₀ − D∇²)ψ − Gψ + sIΘ(r − ρ)ψ.

At threshold ψ ∝ exp(−iωt) with real ω. Put Δ = ω − ω₀ = 2π(f₁ − f₀) and define

z = r²(Δ + iG)/D,  g = sIr²/D,  p² = z,  q² = z − ig.

The axially symmetric solution is J₀(qρ/r) inside and a multiple of the outgoing wave H₀(pρ/r) outside, where Hₙ = Jₙ + iYₙ. Continuity of ψ and of its slope at ρ = r requires

qJ₁(q)/J₀(q) = pH₁(p)/H₀(p) ≡ M.  (1)

2. Threshold without damping

For G = 0, z is real, and the real and imaginary parts of (1) fix two real numbers. The observed oscillation is assigned to the solution that Newton's iteration reaches from the assumed starting values p = 1.19 and g = 1.86:

p = 1.195,  g₀ = 1.863,  z₀ = p² = 1.428.

This assignment is a further premise. The gain now balances radiation alone. The equation of motion gives

∂|ψ|²/∂t + ∇·j = 2(sIΘ − G)|ψ|²,  j = 2D Im(ψ*∇ψ).

In the steady state with G = 0, 2sI∫|ψ|²dA over the contact equals the flux of j through its edge. The rate g₀D/r² therefore stands for energy carried outward.

3. First order in G

The Bessel recurrences give d[qJ₁(q)/J₀(q)]/d(q²) = ½(1 + M²/q²), and the same form holds for the outer side with p. Differentiating (1) gives

(1 + M²/q²)(dz − i dg) = (1 + M²/z)dz.

With z − q² = ig this becomes

dz/dg = (z/g)(1 + q²/M²) ≡ u + iv,

which at the undamped solution has u = 0.812 and v = 0.996.

Damping adds Gr²/D to Im z. Hence g rises by Gr²/(vD), and Re z rises by (u/v)Gr²/D. To first order in Gr²/D,

sI = G/v + g₀D/r² = 1.00 G + 1.86 D/r²,  (2)
Δ = z₀D/r² + (u/v)G.  (3)

4. Inversion

Equation (3) gives D, and inserting it in (2) gives s:

D = r²[Δ − (u/v)G]/z₀,
s = (κΔ + bG)/I,  κ = g₀/z₀ = 1.30,  b = (1 − κu)/v = −0.059.

The radius has cancelled from s. With Δ = 3.83 ns⁻¹,

D = 6.63 mm²/s,
s = 1.00 mA⁻¹ ns⁻¹.

Of the threshold gain sI = 5.00 ns⁻¹, the radiation term supplies 4.94 ns⁻¹ and the damping term 0.0603 ns⁻¹.

Check: when these results are put into (1) with G kept in full, the two sides differ by a relative amount of 5 × 10⁻⁵.

5. Errors

The two frequency errors are independent, so δΔ = 2π√2 δf = 0.0889 ns⁻¹. Linearising the inversion formulas gives

(δD/D)² = (2δr/r)² + [δΔ² + (u/v)²δG²]/[Δ − (u/v)G]²,

(δs)² = [κ²δΔ² + b²δG²]/I² + s²(δI/I)².

In δD/D the radius contributes 4.0 %, and the frequencies contribute 2.3 %. In δs/s the frequencies contribute 2.3 %, the current 2.0 % and the decay rate 0.004 %.

Since Δ and G enter both results, their errors are correlated:

cov(D,s) = r²[κδΔ² − (u/v)bδG²]/(z₀I),

which gives a correlation coefficient of 0.38.

ANSWER

D = 6.63 ± 0.31 mm²/s
s = 1.000 ± 0.031 mA⁻¹ ns⁻¹

A better value of the contact radius would reduce the error of D and leave that of s unchanged.